## Parametric gain of degenerate four-wave mixing

In a Kerr waveguide a strong pump at angular frequency $\omega_p$ couples a weak signal at $\omega_s=\omega_p+\Omega$ to an idler at $\omega_i=\omega_p-\Omega$, so that $2\omega_p=\omega_s+\omega_i$. The process is called degenerate because one wave supplies both pump photons. We derive the signal power gain of a guide of length $L$, find its dependence on phase mismatch, and extend it to a pulsed pump.

### Premises and conventions

1. The light travels along $+z$ in one transverse mode of one polarization, in a guide that is uniform for $0\le z\le L$. The field is classical and proportional to $\mathrm{Re}\,[A(z,t)\,e^{i(\beta_pz-\omega_pt)}]$. The envelope $A$ varies slowly over a wavelength and an optical period, and $|A|^2$ is the power.
2. The guide is lossless. Its linear propagation constant $\beta(\omega)$ is real, and there is no two-photon absorption and no free-carrier response. We write $\beta_j=\beta(\omega_j)$ for $j=p,s,i$.
3. The nonlinearity is an instantaneous Kerr effect. It raises the index by $n_2|A|^2/A_{\rm eff}$, where $n_2>0$ is the Kerr coefficient and this relation defines the effective area $A_{\rm eff}$. The propagation constant therefore rises by $\gamma|A|^2$, with
$$
\gamma=\frac{\omega_pn_2}{cA_{\rm eff}} \tag{1}
$$
and $c$ the vacuum speed of light. We take $0<|\Omega|\ll\omega_p$ and use the same $\gamma$ for all three waves.
4. Signal and idler are weak compared with the pump, and their equations are kept to first order in their amplitudes.
5. The three waves are continuous. This premise is replaced by a quasi-continuous one when pulses are treated.

An envelope component proportional to $e^{-i\Omega t}$ has the optical frequency $\omega_p+\Omega$. By premise 2 it gains phase, relative to the carrier, at the rate $\beta(\omega_p+\Omega)-\beta_p$ per unit length. The operator $i\partial_t$ acting on this component gives $\Omega$. Adding the Kerr phase of premise 3 yields the envelope equation

$$
\frac{\partial A}{\partial z}=i\left[\beta(\omega_p+i\partial_t)-\beta_p\right]A+i\gamma|A|^2A. \tag{2}
$$

### Coupled amplitude equations

Write $A=A_p(z)+a(z,t)$, where the sideband field is

$$
a=A_s(z)\,e^{i(\beta_s-\beta_p)z-i\Omega t}+A_i(z)\,e^{i(\beta_i-\beta_p)z+i\Omega t}. \tag{3}
$$

The $z$ derivatives of the exponentials in (3) cancel the dispersion term of (2), so the amplitudes $A_j$ change through the Kerr term. Their powers are $P_j=|A_j|^2$. Expanding $|A|^2A=A^2A^*$ in powers of $a$ gives

$$
|A|^2A=|A_p|^2A_p+\left(2|A_p|^2a+A_p^2a^*\right)+\left(2A_p|a|^2+A_p^*a^2\right)+|a|^2a. \tag{4}
$$

By premise 4 we keep the first term and the first bracket. Complex conjugation exchanges $e^{-i\Omega t}$ and $e^{i\Omega t}$, so $A_p^2a^*$ couples each sideband to the other and produces no new frequency. The three waves thus form a closed set at this order.

The coefficient of $e^{-i\Omega t}$ in the first bracket is

$$
2|A_p|^2A_s\,e^{i(\beta_s-\beta_p)z}+A_p^2A_i^*\,e^{-i(\beta_i-\beta_p)z}.
$$

Dividing by $e^{i(\beta_s-\beta_p)z}$ leaves the factor $e^{-i\Delta\beta z}$ on the second term, where the linear phase mismatch is defined as

$$
\Delta\beta=\beta_s+\beta_i-2\beta_p. \tag{5}
$$

The coefficient of $e^{i\Omega t}$ follows by exchanging $s$ and $i$. Equating the coefficients of each frequency in (2), we obtain

$$
\frac{dA_p}{dz}=i\gamma|A_p|^2A_p, \tag{6}
$$

$$
\frac{dA_s}{dz}=i\gamma\left(2|A_p|^2A_s+A_p^2A_i^*\,e^{-i\Delta\beta z}\right), \tag{7}
$$

$$
\frac{dA_i}{dz}=i\gamma\left(2|A_p|^2A_i+A_p^2A_s^*\,e^{-i\Delta\beta z}\right). \tag{8}
$$

Equation (6) describes self-phase modulation of the pump. In (7) and (8) the first term is cross-phase modulation by the pump and the second is four-wave mixing.

### Reduction to constant coefficients

From (6), $dP_p/dz=2\,\mathrm{Re}\,(i\gamma|A_p|^4)=0$. The pump is therefore undepleted at this order and keeps its input power $P$. Choosing its input phase to be zero,

$$
A_p(z)=\sqrt P\,e^{i\gamma Pz}. \tag{9}
$$

The mixing terms in (7) and (8) now carry the factor $e^{i(2\gamma P-\Delta\beta)z}$. We remove it by assigning half of this phase to each sideband:

$$
A_{s,i}=B_{s,i}\,e^{i(\gamma P-\Delta\beta/2)z}. \tag{10}
$$

This substitution leaves the powers unchanged, $|B_j|^2=P_j$. Equation (7) becomes

$$
\frac{dB_s}{dz}+i\left(\gamma P-\frac{\Delta\beta}{2}\right)B_s=2i\gamma PB_s+i\gamma PB_i^*,
$$

and (8) takes the same form with $s$ and $i$ exchanged. The terms in $B_s$ combine to $i(\kappa/2)B_s$ on the right, where

$$
\kappa=\Delta\beta+2\gamma P. \tag{11}
$$

This is the total mismatch, since it equals $(\beta_s+2\gamma P)+(\beta_i+2\gamma P)-2(\beta_p+\gamma P)$, the combination (5) formed with the Kerr-shifted propagation constants. Taking the complex conjugate of the idler equation gives the linear system

$$
\frac{d}{dz}\begin{pmatrix}B_s\\B_i^*\end{pmatrix}=M\begin{pmatrix}B_s\\B_i^*\end{pmatrix},\qquad
M=i\begin{pmatrix}\kappa/2&\gamma P\\-\gamma P&-\kappa/2\end{pmatrix}. \tag{12}
$$

### Solution and signal gain

Since $M$ is constant, the output vector is $e^{ML}$ times the input vector. In the product $M^2$ the off-diagonal elements cancel, and both diagonal elements equal $(\gamma P)^2-\kappa^2/4$. Hence $M^2=g^2\mathbf 1$, where $\mathbf 1$ is the unit matrix and

$$
g^2=(\gamma P)^2-\left(\frac{\Delta\beta}{2}+\gamma P\right)^2=-\Delta\beta\left(\gamma P+\frac{\Delta\beta}{4}\right). \tag{13}
$$

The even powers of $M$ are $g^{2k}\mathbf 1$ and the odd powers are $g^{2k}M$. Summing the two parts of the exponential series separately,

$$
e^{ML}=\cosh(gL)\,\mathbf 1+\frac{\sinh(gL)}{g}\,M=\begin{pmatrix}\mu&\nu\\\nu^*&\mu^*\end{pmatrix}, \tag{14}
$$

$$
\mu=\cosh(gL)+\frac{i\kappa}{2g}\sinh(gL),\qquad \nu=\frac{i\gamma P}{g}\sinh(gL). \tag{15}
$$

Both $\cosh(gL)$ and $\sinh(gL)/g$ are power series in the real number $g^2$ with real coefficients. They are therefore real whether $g$ is real or imaginary, and the sign chosen for $g$ does not matter. Using $\cosh^2x=1+\sinh^2x$ and $g^2+\kappa^2/4=(\gamma P)^2$, we find

$$
|\mu|^2=1+\left(1+\frac{\kappa^2}{4g^2}\right)\sinh^2(gL)=1+|\nu|^2. \tag{16}
$$

Let the idler be absent at the input, $B_i(0)=0$. Then $B_s(L)=\mu B_s(0)$ and $B_i^*(L)=\nu^*B_s(0)$. The signal gain $G_s=P_s(L)/P_s(0)$ equals $|\mu|^2$:

$$
\boxed{\,G_s=1+\left(\frac{\gamma P}{g}\right)^2\sinh^2(gL)\,} \tag{17}
$$

It is independent of the input phase of the signal. The idler conversion efficiency is

$$
\frac{P_i(L)}{P_s(0)}=|\nu|^2=G_s-1, \tag{18}
$$

so the idler acquires as much power as the signal gains.

### Dependence on the mismatch

Equation (16) shows that $G_s\ge1$ for every $\Delta\beta$. The sign of $g^2$ decides how the gain depends on length, and the factored form of (13) gives three cases.

**Exponential growth.** The coefficient $g$ is real and nonzero when

$$
-4\gamma P<\Delta\beta<0. \tag{19}
$$

In this band, with $g>0$, the gain tends to $(\gamma P/2g)^2e^{2gL}$ for $gL\gg1$.

**Band edges.** At $\Delta\beta=0$ and $\Delta\beta=-4\gamma P$ we have $g=0$. Since $\sinh(gL)/g\to L$, the gain grows quadratically with length:

$$
G_s=1+(\gamma PL)^2. \tag{20}
$$

**Oscillation.** Beyond the edges $g=iq$ with $q$ real, and

$$
G_s=1+\left(\frac{\gamma P}{q}\right)^2\sin^2(qL). \tag{21}
$$

The gain cannot exceed $1+(\gamma P/q)^2$ at any length, and it returns to unity whenever $qL$ is a multiple of $\pi$.

To locate the maximum at fixed $P$ and $L$, combine the three cases as

$$
G_s=1+(\gamma PL)^2S^2(w),\qquad S(w)=\sum_{k=0}^{\infty}\frac{w^k}{(2k+1)!},\qquad w=g^2L^2. \tag{22}
$$

For $w<0$, $|S|=|\sin(qL)/(qL)|<1$. For $w\ge0$ no term of the series is negative, so $S$ starts at 1 and increases with $w$. The gain is therefore largest where $w=(\gamma PL)^2-(\kappa L/2)^2$ is largest, which is at $\kappa=0$. There $g=\gamma P$, and

$$
\Delta\beta=-2\gamma P,\qquad G_{\max}=\cosh^2(\gamma PL). \tag{23}
$$

At the maximum the linear mismatch cancels the Kerr mismatch. Because $w$ is even in $\kappa$, the gain is symmetric in $\Delta\beta$ about this point.

### Condition for an undepleted pump

The reaction on the pump is contained in the second bracket of (4). Its time-independent part adds

$$
2i\gamma\left[(P_s+P_i)A_p+A_p^*A_sA_i\,e^{i\Delta\beta z}\right]
$$

to the right side of (6). Forming $dP_j/dz=2\,\mathrm{Re}\,(A_j^*\,dA_j/dz)$ from this extended equation and from (7) and (8) gives

$$
\frac{dP_s}{dz}=\frac{dP_i}{dz}=-\frac12\frac{dP_p}{dz}=2\gamma\,\mathrm{Im}\left(A_p^{*2}A_sA_i\,e^{i\Delta\beta z}\right). \tag{24}
$$

To second order in the sideband amplitudes the pump thus loses the power $2(G_s-1)P_s(0)$, while the sidebands carry $(2G_s-1)P_s(0)$ in total. By (23), neither quantity exceeds $P_s(0)\cosh(2\gamma PL)$ anywhere in the guide. Both are small compared with the pump power, at every mismatch, if

$$
\varepsilon_d=\frac{P_s(0)}{P}\cosh(2\gamma PL)\ll1. \tag{25}
$$

### Gain spectrum

Let $\beta_n$ denote the $n$th derivative of $\beta(\omega)$ at $\omega_p$. When $\beta(\omega_p\pm\Omega)$ is expanded in (5), the odd orders cancel:

$$
\Delta\beta=\beta_2\Omega^2+\frac{\beta_4}{12}\Omega^4+\dots \tag{26}
$$

The gain is therefore even in $\Omega$. From here on we take $\beta(\omega)$ to be quadratic, so that $\Delta\beta=\beta_2\Omega^2$. Condition (19) then requires anomalous dispersion, $\beta_2<0$. The exponential band is $0<|\Omega|<\Omega_c$ and the maxima lie at $\pm\Omega_m$, with

$$
\Omega_c=2\sqrt{\frac{\gamma P}{|\beta_2|}},\qquad \Omega_m=\sqrt{\frac{2\gamma P}{|\beta_2|}}. \tag{27}
$$

### Pulsed pump

For pulses, let the amplitudes $A_j$ also depend on the retarded time $\tau=t-\beta_1z$. Take a Gaussian pump,

$$
P(\tau)=P_0\,e^{-\tau^2/T_0^2},
$$

whose full width at half maximum is $T_F=2\sqrt{\ln2}\,T_0$, and define the peak nonlinear phase $\Phi=\gamma P_0L$.

In the retarded frame the dispersion term of (2) is $-\tfrac{i}{2}\beta_2\,\partial_\tau^2A$. Acting on (3), it adds $-\tfrac{i}{2}\beta_2\,\partial_\tau^2A_j$ to the right side of each of (6)–(8). It also adds the walk-off terms $-\beta_2\Omega\,\partial_\tau A_s$ to (7) and $+\beta_2\Omega\,\partial_\tau A_i$ to (8).

The pump amplitude varies on the scale $T_0$. By (9) its output phase is $\Phi e^{-\tau^2/T_0^2}$, whose largest slope is $\sqrt{2/e}\,\Phi/T_0$. To cover both variations we count each $\tau$ derivative as $1/T_*$, with $T_*=T_0/(1+\Phi)$. Premise 5 is now replaced by

$$
\varepsilon_b=\frac{1}{|\Omega|T_*}\ll1,\qquad \varepsilon_w=\frac{|\beta_2\Omega|L}{T_*}\ll1. \tag{28}
$$

The first condition keeps the three spectra separate. Over the length $L$ the walk-off terms are of order $\varepsilon_w$ and the second-derivative terms of order $\varepsilon_w\varepsilon_b$, and we drop both. The time $\tau$ is then a parameter, and each time slice obeys (17) with $P=P(\tau)$.

Let the input signal be a pulse of the same shape and timing as the pump. The ratio $P_s(0)/P$ is then the same in all slices, so (25) holds throughout the pulse if it holds at the centre. Dividing output by input signal energy, with $u=\tau/T_0$, gives the energy gain

$$
\bar G=\frac{1}{\sqrt\pi}\int_{-\infty}^{\infty}e^{-u^2}\,G_s\!\left(P_0e^{-u^2}\right)du, \tag{29}
$$

where $G_s(P)$ is evaluated at fixed $\Delta\beta$. By (23), every slice off centre has a gain below $\cosh^2\Phi$, so $\bar G<\cosh^2\Phi$.

If the signal is phase matched at the pulse centre, $\Delta\beta=-2\gamma P_0$, equation (13) becomes

$$
g^2(\tau)=\gamma^2P_0\left[2P(\tau)-P_0\right]. \tag{30}
$$

The slices that grow exponentially are then those within the full width at half maximum of the pump. By (18), the idler pulse has the shape $P(\tau)\,[G_s(P(\tau))-1]$.

### Numerical illustration

Consider a lossless model of a silicon-rich nitride guide with the assumed parameters $n_2$ = 2 × 10⁻¹⁸ m²/W, $A_{\rm eff}$ = 0.4 µm² and $\beta_2$ = −0.3 ps²/m. The results below belong to this model. The length is $L$ = 10 mm. The pump has vacuum wavelength 1550 nm, peak power $P_0$ = 15 W and duration $T_F$ = 20 ps. The signal pulse has the same shape and an input peak power of 0.1 mW.

Equation (1) gives $\gamma$ = 20.3 W⁻¹ m⁻¹, so $\gamma P_0$ = 304 m⁻¹ and $\Phi$ = 3.04. At the pulse centre, (27) places the maximum at $\Omega_m/2\pi$ = 7.17 THz. This corresponds to a signal at 1495 nm and an idler at 1610 nm. The table lists the gain at the pulse centre from (17) and the energy gain from (29), each in decibels as $10\log_{10}G$.

| $\Delta\beta/\gamma P_0$ | $\Omega/2\pi$ (THz) | Regime at $\tau=0$ | $G_s$ at $\tau=0$ (dB) | $\bar G$ (dB) |
|---|---|---|---|---|
| −1 | 5.07 | exponential | 18.1 | 14.7 |
| −2 | 7.17 | exponential, maximum | 20.4 | 16.3 |
| −3 | 8.78 | exponential | 18.1 | 13.3 |
| −4 | 10.1 | band edge | 10.1 | 5.2 |
| −5 | 11.3 | oscillatory | 0.2 | 0.5 |

The first and third rows have equal $|\kappa|$ at the pulse centre and hence equal gain there. Away from the centre $|\kappa|$ is $\gamma|2P-P_0|$ in the first row and $\gamma(3P_0-2P)$ in the third. The first is the smaller mismatch, and the first row has the larger energy gain.

The premises can be checked with $T_*$ = 2.97 ps. The largest values over the table are $\varepsilon_d$ = 0.0015, $\varepsilon_b$ = 0.011, $\varepsilon_w$ = 0.072 and $\Omega/\omega_p$ = 0.059, all below one tenth.

With the signal at $\Omega_m$, the model guide amplifies the centre of the signal pulse by $\cosh^2\Phi$ = 110 and its energy by $\bar G$ = 42.4. The idler emerges with a full width at half maximum of 7.55 ps, less than half that of the pump.